\section*{Speed of sound at the stability limit of a liquid}

\subsection*{Task}

A model process liquid in a delivery line obeys the van der Waals equation
\begin{equation}
P=\frac{RT}{V-b}-\frac{a}{V^{2}},\qquad T_c=\frac{8a}{27Rb},
\label{eq:vdw}
\end{equation}
with molar volume $V$ and absolute pressure $P$. The assumed parameters are $T_c=$ 500 K, $b=$ 100 cm$^3$/mol, a molar mass $M=$ 100 g/mol and a constant molar heat capacity $C_V=$ 6 $R$. The liquid is held at $T=27T_c/32=a/(4Rb)$, which is 422 K, and its pressure is lowered to zero while it stays homogeneous. Wanted is the speed $c$ of reversible adiabatic sound at $P=0$.

Subscripts $V$ and $T$ on $P$ denote partial derivatives of $P(T,V)$. The response functions are
\begin{equation}
\kappa_T=-\frac{1}{V P_V},\qquad
\kappa_S=-\frac{1}{V}\left(\frac{\partial V}{\partial P}\right)_S,\qquad
\alpha=\frac{1}{V}\left(\frac{\partial V}{\partial T}\right)_P=\kappa_T P_T .
\label{eq:resp}
\end{equation}
With density $M/V$, the speed of sound follows from $c^2=V/(M\kappa_S)$.

\subsection*{Attempt (wrong)}

\textbf{This attempt contains an error, and its answer is wrong.}

The spinodal is the locus $P_V=0$. Equation~(\ref{eq:vdw}) gives on it
\begin{equation}
T_s=\frac{2a(V-b)^2}{RV^3},\qquad P_s=\frac{a(V-2b)}{V^3}.
\label{eq:spin}
\end{equation}
At $V=2b$ these are $T_s=a/(4Rb)$ and $P_s=0$, so the liquid reaches its spinodal exactly at the end of the pressure descent. There $\kappa_T$ and $C_P$ diverge. Since $C_V$ is a heat capacity too, it diverges in the same way, and the ratio tends to a finite number $g$:
\begin{equation}
\frac{C_P}{C_V}\to g<\infty \qquad\text{(wrong)}.
\label{eq:slip}
\end{equation}
The identity $\kappa_T/\kappa_S=C_P/C_V$ then gives $\kappa_S\to\kappa_T/g\to\infty$, hence
\begin{equation}
c=\sqrt{\frac{V}{M\kappa_S}}\to 0 \qquad\text{(wrong answer)}.
\label{eq:wrong}
\end{equation}

\subsection*{The symptom}

A Maxwell relation fixes how $C_V$ changes with volume:
\begin{equation}
\left(\frac{\partial C_V}{\partial V}\right)_T=T\left(\frac{\partial^2P}{\partial T^2}\right)_V=0 .
\label{eq:cv}
\end{equation}
The zero follows because $P$ in equation~(\ref{eq:vdw}) is linear in $T$ at fixed $V$. If $C_V$ were infinite at $V=2b$, it would be infinite at every volume at this temperature, the dilute gas included. That contradicts the value 6 $R$ from which the task starts.

\subsection*{The faulty line}

The error is equation~(\ref{eq:slip}). The two heat capacities are
\begin{equation}
C_V=-T\left(\frac{\partial^2A}{\partial T^2}\right)_V,\qquad
C_P=C_V+\frac{T P_T^2}{-P_V},
\label{eq:heat}
\end{equation}
where $A(T,V)$ is the molar Helmholtz energy. The vanishing derivative $P_V$ stands in the denominator of $C_P$ but does not enter $C_V$. Where $A$ is smooth, $C_V$ therefore stays finite on the spinodal.

\subsection*{Mended derivation}

The premises are a smooth $A(T,V)$ with $C_V>0$, and a point on the liquid spinodal away from the critical point, with $P_{VV}>0$.

\paragraph{Envelope.} Because $P_{VV}\neq0$, the condition $P_V=0$ defines a smooth curve $V_s(T)$. Along it,
\begin{equation}
\frac{dP_s}{dT}=P_T+P_V\frac{dV_s}{dT}=P_T .
\label{eq:env}
\end{equation}
The spinodal in the $P$--$T$ plane thus has, at each point, the slope of the isochore through that point: it is the envelope of the isochores. For the model liquid the isochores are straight lines of slope $R/(V-b)$, and the one with $V=2b$ touches the spinodal at $P=0$ with slope $R/b$.

\paragraph{What diverges.} At fixed $T$, expansion about $V_s$ gives $P-P_s\simeq\frac12P_{VV}(V-V_s)^2$. On the stable side, $V<V_s$, this means
\begin{equation}
-P_V\simeq\sqrt{2P_{VV}\,(P-P_s)} .
\label{eq:root}
\end{equation}
Hence $\kappa_T$ diverges as $(P-P_s)^{-1/2}$. If $P_T\neq0$ at the spinodal, $\alpha$ and $C_P$ diverge with the same exponent, by equations~(\ref{eq:resp}) and~(\ref{eq:heat}). The ratio $\alpha/\kappa_T=P_T$ tends to $dP_s/dT$. At $V=2b$ the model has $P_{VV}=a/(8b^4)$, so that for $P\to0$
\begin{equation}
\kappa_T\simeq\frac{b}{\sqrt{aP}},\qquad
\alpha\simeq\frac{R}{\sqrt{aP}},\qquad
C_P-C_V\simeq\frac{R}{2b}\sqrt{\frac{a}{P}} .
\label{eq:laws}
\end{equation}

\paragraph{What stays finite.} Along an isentrope, $dS=(C_V/T)\,dT+P_T\,dV=0$, so $(\partial T/\partial V)_S=-TP_T/C_V$ and
\begin{equation}
\left(\frac{\partial P}{\partial V}\right)_S=P_V-\frac{T P_T^2}{C_V} .
\label{eq:isen}
\end{equation}
On the spinodal the first term vanishes and the second remains if $P_T\neq0$. With equation~(\ref{eq:env}),
\begin{equation}
\kappa_S=\frac{C_V}{T V_s\,(dP_s/dT)^2} .
\label{eq:ks}
\end{equation}
In $\kappa_S=\kappa_T C_V/C_P$ the divergences of $\kappa_T$ and $C_P$ cancel. Inserting $V_s=2b$ and $dP_s/dT=R/b$ gives
\begin{equation}
\kappa_S=\frac{b\,C_V}{2R^2T},\qquad
c=2R\sqrt{\frac{T}{M C_V}} .
\label{eq:c}
\end{equation}

\paragraph{Density maxima.} On a line of density maxima in a stable fluid, $\alpha=0$ at finite $\kappa_T$, hence $P_T=0$. If such a line meets the liquid spinodal, continuity gives $P_T=0$ at the meeting point, and equation~(\ref{eq:env}) makes $P_s(T)$ stationary there. Differentiating once more, with $dV_s/dT=-P_{VT}/P_{VV}$, yields
\begin{equation}
\frac{d^2P_s}{dT^2}=P_{TT}-\frac{P_{VT}^2}{P_{VV}} .
\label{eq:curv}
\end{equation}
If this is nonzero, the stationary point is an extremum: a minimum for a positive value, a maximum for a negative one. The van der Waals liquid has $P_T=R/(V-b)>0$, so it has no density maximum, and its $P_s$ rises with $T$ along the whole liquid branch $b<V<3b$.

\subsection*{Size of the error}

At $T=27T_c/32$ and $P=0$, equation~(\ref{eq:c}) gives for the model liquid
\begin{itemize}
\item an adiabatic bulk modulus $1/\kappa_S$ of 11.7 MPa, where the wrong attempt has zero;
\item a speed of sound of 153 m/s, where the wrong attempt has zero.
\end{itemize}
The error is the entire speed of sound. For an ultrasonic gauge with a path of 20 mm, the mended result predicts a transit time of 131 $\mu$s; the wrong one predicts that the pulse never arrives.

The approach to the limit shows the same split. At 1 kPa on the same isotherm, the liquid root of equation~(\ref{eq:vdw}) gives $C_P/C_V=$ 32.2 and $c=$ 156 m/s. As $P\to0$ the ratio grows without bound, while $c$ tends to the finite value above. In this model the loss of stability therefore appears in $\kappa_T$, $\alpha$ and $C_P$, whereas $C_V$, $\kappa_S$ and the speed of sound remain finite.